# Surface-limited carrier decay in a cylindrical silicon nanowire: a program that tests the result

```python
"""
Surface-limited decay of excess carriers in a cylindrical silicon nanowire.

Result under test: with radius R = d/2, diffusivity D, surface recombination
velocity S and b = S R / D, the slowest decay has lifetime
    tau = R^2 / (D alpha^2),   alpha J1(alpha) = b J0(alpha),  0 < alpha < j01,
and tau = d/(4S) + h d^2/(4D) with 1/8 < h < 1/j01^2, so that tau -> d/(4S)
when d << D/S.  Scaled quantities use R as length and R^2/D as time.
The independent road is a finite-volume form of the diffusion equation.
Lengths are in cm and times in s inside the program unless a name says otherwise.
"""
from fractions import Fraction
from math import factorial
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.linalg import eigh_tridiagonal, expm
from scipy.optimize import brentq
from scipy.special import j0, j1, jvp, jn_zeros, jnp_zeros, i0e, i1e

J01 = jn_zeros(0, 1)[0]


def bessel_root(b):
    """Root of the surface condition for the axisymmetric slowest mode."""
    return brentq(lambda x: x * j1(x) - b * j0(x), 1e-12, J01, xtol=1e-15)


def angular_root(b):
    """Slowest mode with one angular node line."""
    return brentq(lambda x: x * jvp(1, x) + b * j1(x),
                  jnp_zeros(1, 1)[0] * (1 - 1e-9), jn_zeros(1, 1)[0])


def h_factor(b):
    return 1 / bessel_root(b)**2 - 1 / (2 * b)


def finite_volume(b, m=0, weight=np.ones_like, cells=400):
    """Stiffness (diagonal, off-diagonal) and mass of the scaled disk problem.

    weight(x) is the equilibrium electron density profile; the unknown is the
    excess density divided by this profile. m is the angular number.
    """
    step = 1.0 / cells
    centre = (np.arange(cells) + 0.5) * step
    face = np.arange(1, cells) * step
    link = face * weight(face) / step
    mass = centre * step * weight(centre)
    diag = m**2 * mass / centre**2
    diag[:-1] += link
    diag[1:] += link
    w_surface = weight(np.array([1.0]))[0]
    diag[-1] += w_surface / (step / 2 + 1 / b)
    return diag, -link, mass


def lowest_rate(b, m=0, weight=np.ones_like):
    diag, off, mass = finite_volume(b, m, weight)
    root = np.sqrt(mass)
    return eigh_tridiagonal(diag / mass, off / (root[:-1] * root[1:]),
                            eigvals_only=True, select='i',
                            select_range=(0, 0))[0]


# --- Bessel condition, correction factor and mode order against diagonalization
worst_rate = 0.0
for b in (0.05, 0.5, 2.0, 10.0, 50.0):
    rate = lowest_rate(b)
    rate_m1 = lowest_rate(b, m=1)
    worst_rate = max(worst_rate, abs(rate / bessel_root(b)**2 - 1))
    assert abs(rate / bessel_root(b)**2 - 1) < 1e-4
    assert abs((1 / rate - 1 / (2 * b)) - h_factor(b)) < 2e-5
    assert abs(rate_m1 / angular_root(b)**2 - 1) < 1e-4
    assert rate_m1 > rate

# --- bounds, monotonic growth and large-b limit of h
h_values = np.array([h_factor(b) for b in np.logspace(-2, 3, 40)])
assert np.all(h_values > 1 / 8) and np.all(h_values < 1 / J01**2)
assert np.all(np.diff(h_values) > 0)
assert 1 / J01**2 - h_values[-1] < 1e-3

# --- power series of h: division of the Bessel series against the recursion
order = 7
p_ser = [Fraction(-1, 4)**k / (factorial(k) * factorial(k + 1))
         for k in range(order + 2)]
j_ser = [Fraction(-1, 4)**k / factorial(k)**2 for k in range(order + 2)]
from_bessel = []
for n in range(order):
    term = p_ser[n + 1] - j_ser[n + 1]
    term -= sum(p_ser[k] * from_bessel[n - k] for k in range(1, n + 1))
    from_bessel.append(term)
recursion = [Fraction(1, 8)]
for n in range(1, order):
    recursion.append(sum(recursion[k] * recursion[n - 1 - k]
                         for k in range(n)) / (n + 2))
assert from_bessel == recursion

# --- time evolution from a uniform start: late decay and slowest-mode share
def mode_share(b):
    q = bessel_root(b)**2
    return 4 * b**2 / (q * (q + b**2))


b_test = 2.0
diag, off, mass = finite_volume(b_test)
stiffness = np.diag(diag) + np.diag(off, 1) + np.diag(off, -1)
density = expm(-stiffness / mass[:, None]) @ np.ones(len(mass))
remaining = 2 * np.sum(mass * density)
predicted = mode_share(b_test) * np.exp(-bessel_root(b_test)**2)
assert abs(remaining / predicted - 1) < 1e-4

# --- time-integrated mean density from a uniform start
mean_time = 2 * np.sum(mass * np.linalg.solve(stiffness, mass))
assert abs(mean_time - (1 / (2 * b_test) + 1 / 8)) < 2e-5

# --- worked example: rough values for an etched, thinly oxidised p-type wire
diameter = 100e-7
S = 1e4
D = 10.0
tau_bulk = 1e-6
length = 10e-4
holes = 1e18
excess = 1e16
oxide_charge = 1e11
T = 300.0
valence_dos = 3e19
mass_conductivity = 0.26
mass_light = 0.19
eps_rel = 11.7

R = diameter / 2
b_wire = S * R / D
alpha = bessel_root(b_wire)
tau_s = R**2 / (D * alpha**2)
tau_simple = diameter / (4 * S)
tau_angular = R**2 / (D * angular_root(b_wire)**2)
assert 1 / 8 < (tau_s - tau_simple) * 4 * D / diameter**2 < 1 / J01**2

b_ten = brentq(lambda b: 2 * b * h_factor(b) - 0.1, 0.01, 2.0)
d_ten = 2 * b_ten * D / S

# --- oxide charge as an even sheet: nonlinear Poisson equation in the cylinder
# Classical carriers and smooth doping; the patchy potential of separate charges
# and the electron's wave nature at the wall are left out.
volt_T = const.k * T / const.e
eps_cm = eps_rel * const.epsilon_0 / 100
debye = np.sqrt(eps_cm * volt_T / (const.e * holes))
field = const.e * oxide_charge / eps_cm
slope = field * R / volt_T
ratio = R / debye
u_linear = slope / ratio * i0e(ratio) / i1e(ratio)
x_grid = np.linspace(0, 1, 201)
scale = np.exp(ratio * (x_grid - 1))
guess = np.vstack([u_linear * scale * i0e(ratio * x_grid) / i0e(ratio),
                   slope * scale * i1e(ratio * x_grid) / i1e(ratio)])
poisson = solve_bvp(
    lambda x, y: np.vstack([y[1], ratio**2 * (1 - np.exp(-y[0]))]),
    lambda ya, yb: np.array([ya[1], yb[1] - slope]),
    x_grid, guess, S=np.array([[0.0, 0.0], [0.0, -1.0]]),
    tol=1e-6, max_nodes=20000)
assert poisson.success
u_surface = poisson.sol(1.0)[0]
# linear screening must be close, and slightly low because holes deplete
assert 1.0 < u_surface / u_linear < 1.1


def electron_profile(x):
    return np.exp(poisson.sol(x)[0])


bent_ratio = lowest_rate(b_wire) / lowest_rate(b_wire, weight=electron_profile)
mid = (np.arange(2000) + 0.5) / 2000
mean_profile = np.sum(mid * electron_profile(mid)) / np.sum(mid)
quick_ratio = mean_profile / np.exp(u_surface)
assert abs(bent_ratio / quick_ratio - 1) < 0.01

# --- scales for judging other neglected effects; the confinement energy is a
# level shift, not the resulting change in lifetime
v_mean = 100 * np.sqrt(8 * const.k * T
                       / (np.pi * mass_conductivity * const.m_e))
free_path = 3 * D / v_mean
confinement = (const.hbar**2 * J01**2
               / (2 * mass_light * const.m_e * (R / 100)**2)) / const.e
end_effect = D * (np.pi / length)**2 * tau_s
half_D = R**2 / (0.5 * D * bessel_root(2 * b_wire)**2)

print(f"first zero of J0: {J01:.5f}")
print(f"upper bound of h, 1/j01^2: {1 / J01**2:.5f}")
print(f"largest relative rate error, Bessel vs grid: {worst_rate:.1e}")
print("series of h in alpha^2:", ", ".join(str(c) for c in from_bessel[:4]))
print(f"test b=2: alpha = {bessel_root(2.0):.5f}")
print(f"test b=2: slowest-mode share = {mode_share(2.0):.5f}")
print(f"test b=2: integrated time = {mean_time:.5f} R^2/D")
print(f"diameter: {diameter * 1e7:.0f} nm")
print(f"surface recombination velocity: {S:.0f} cm/s")
print(f"diffusivity: {D:.0f} cm2/s")
print(f"D/S: {D / S * 1e4:.1f} um")
print(f"b = S R/D: {b_wire:.4f}")
print(f"alpha: {alpha:.6f}")
print(f"lifetime from Bessel root: {tau_s * 1e9:.5f} ns")
print(f"lifetime d/(4S): {tau_simple * 1e9:.5f} ns")
print(f"correction d^2/(32D): {diameter**2 / (32 * D) * 1e12:.4f} ps")
print(f"relative excess over d/(4S): {100 * (tau_s / tau_simple - 1):.4f} %")
print(f"density drop, axis to surface: {100 * (1 - j0(alpha)):.3f} %")
print(f"slowest angular mode lifetime, diffusion model: {tau_angular * 1e12:.3f} ps")
print(f"bulk lifetime: {tau_bulk * 1e9:.0f} ns")
for d_um in (0.1, 1.0, 10.0, 100.0):
    d_cm = d_um * 1e-4
    b = S * d_cm / (2 * D)
    t_s = d_cm**2 / (4 * D * bessel_root(b)**2)
    t_eff = 1 / (1 / t_s + 1 / tau_bulk)
    print(f"d={d_um:g} um: Sd/D={2 * b:.2f}, alpha={bessel_root(b):.4f}, "
          f"h={h_factor(b):.4f}")
    print(f"  d/(4S)={d_cm / (4 * S) * 1e9:.3f} ns, tau_s={t_s * 1e9:.3f} ns, "
          f"with bulk={t_eff * 1e9:.3f} ns")
print(f"10% excess over d/(4S) at Sd/D = {2 * b_ten:.4f}")
print(f"10% excess at diameter: {d_ten * 1e4:.2f} um")
print(f"temperature: {T:.0f} K")
print(f"hole density: {holes:.1e} cm^-3")
print(f"oxide charge: {oxide_charge:.1e} cm^-2")
print(f"Debye length: {debye * 1e7:.2f} nm")
print(f"surface field: {field * 1e-6:.4f} MV/cm")
print(f"band bending at surface: {u_surface * volt_T * 1e3:.2f} meV")
print(f"classical even-sheet lifetime ratio, bent/flat, bare S: {bent_ratio:.4f}")
print(f"quick estimate of that ratio: {quick_ratio:.4f}")
print(f"tau_s/tau_bulk: {100 * tau_s / tau_bulk:.4f} %")
print(f"wire length: {length * 1e4:.0f} um")
print(f"added rate, absorbing ends: {100 * end_effect:.2f} %")
print(f"mean thermal speed: {v_mean:.2e} cm/s")
print(f"mean free path: {free_path * 1e7:.1f} nm")
print(f"S over kinetic limit v/4: {100 * S / (v_mean / 4):.3f} %")
print(f"confinement energy: {confinement * 1e3:.3f} meV")
print(f"thermal energy kT: {volt_T * 1e3:.2f} meV")
print(f"hole degeneracy p/(sqrt8 Nv): "
      f"{100 * holes / (np.sqrt(8) * valence_dos):.2f} %")
print(f"excess electrons/holes: {100 * excess / holes:.1f} %")
print(f"lifetime change if D is halved: {100 * (half_D / tau_s - 1):.3f} %")
print("checks complete")
```

Running it gives:

```
first zero of J0: 2.40483
upper bound of h, 1/j01^2: 0.17292
largest relative rate error, Bessel vs grid: 2.0e-06
series of h in alpha^2: 1/8, 1/192, 1/3072, 1/46080
test b=2: alpha = 1.59945
test b=2: slowest-mode share = 0.95366
test b=2: integrated time = 0.37500 R^2/D
diameter: 100 nm
surface recombination velocity: 10000 cm/s
diffusivity: 10 cm2/s
D/S: 10.0 um
b = S R/D: 0.0050
alpha: 0.099938
lifetime from Bessel root: 0.25031 ns
lifetime d/(4S): 0.25000 ns
correction d^2/(32D): 0.3125 ps
relative excess over d/(4S): 0.1251 %
density drop, axis to surface: 0.250 %
slowest angular mode lifetime, diffusion model: 0.734 ps
bulk lifetime: 1000 ns
d=0.1 um: Sd/D=0.01, alpha=0.0999, h=0.1251
  d/(4S)=0.250 ns, tau_s=0.250 ns, with bulk=0.250 ns
d=1 um: Sd/D=0.10, alpha=0.3143, h=0.1255
  d/(4S)=2.500 ns, tau_s=2.531 ns, with bulk=2.525 ns
d=10 um: Sd/D=1.00, alpha=0.9408, h=0.1299
  d/(4S)=25.000 ns, tau_s=28.247 ns, with bulk=27.471 ns
d=100 um: Sd/D=10.00, alpha=1.9898, h=0.1526
  d/(4S)=250.000 ns, tau_s=631.415 ns, with bulk=387.035 ns
10% excess over d/(4S) at Sd/D = 0.7761
10% excess at diameter: 7.76 um
temperature: 300 K
hole density: 1.0e+18 cm^-3
oxide charge: 1.0e+11 cm^-2
Debye length: 4.09 nm
surface field: 0.0155 MV/cm
band bending at surface: 6.91 meV
classical even-sheet lifetime ratio, bent/flat, bare S: 0.8008
quick estimate of that ratio: 0.8007
tau_s/tau_bulk: 0.0250 %
wire length: 10 um
added rate, absorbing ends: 2.47 %
mean thermal speed: 2.11e+07 cm/s
mean free path: 14.2 nm
S over kinetic limit v/4: 0.190 %
confinement energy: 0.464 meV
thermal energy kT: 25.85 meV
hole degeneracy p/(sqrt8 Nv): 1.18 %
excess electrons/holes: 1.0 %
lifetime change if D is halved: 0.125 %
checks complete
```
